**Binding threshold of a spherical dot with a mass step**

With the kinetic energy ordered as $-\frac{\hbar^2}{2}\nabla\cdot\frac{1}{m}\nabla$, which makes $\psi$ and $\psi'/m$ continuous, a spherical well of radius $R$ and depth $V_0$, with masses $m_i$ inside and $m_o$ outside, first binds an s state when $x_0=R\sqrt{2m_iV_0}/\hbar$ exceeds the root $x_c$ of $x\cot x=1-m_i/m_o$ in $(0,\pi)$. The program asserts that this root agrees, to one part in $10^4$, with finite-element thresholds obtained from the energy functional for four mass ratios, and that the $l=1$ threshold is higher in each case. It also asserts that dropping the surface term from the $u=r\psi$ form returns $\pi/2$ for the two unequal mass ratios tried. Further assertions cover the two limits of the root, the bound energies at two radii, the near-threshold slope and the dependence of the critical radius on each mass. For $m_i=0.04$ and $m_o=0.07$ electron masses and $V_0=0.4$ eV, the output gives a critical radius of 1.91 nm and a binding energy of 87 meV at $R=3$ nm. The remaining lines give estimates of effects outside the model, among them band nonparabolicity, intermixing, flattening, a wetting layer, a hole in the dot, temperature and an electric field.

## Numerical check

```python
"""
Threshold for binding in a spherical quantum dot with a mass step.

Result under test: with psi and (1/m) dpsi/dr continuous at radius R, a well
of depth V0 binds its first state when x0 = R sqrt(2 m_i V0)/hbar exceeds x_c,
the root in (0, pi) of  x cot x = 1 - beta,  beta = m_i/m_o.
m_i, m_o : masses inside and outside, in electron masses
binding  : energy below the barrier edge, in eV; lengths are in nm
The independent road is a finite-element treatment of the energy functional,
in which no matching formula is imposed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

HB = const.hbar**2 / const.m_e / const.e * 1e18       # hbar^2/m_e, eV nm^2
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # eV nm


# ---------- derived formulas ----------
def critical_x(beta):
    return brentq(lambda x: x / np.tan(x) - 1 + beta, 1e-6, np.pi - 1e-9,
                  xtol=1e-14)


def critical_radius(mi, mo, depth):
    return critical_x(mi / mo) / np.sqrt(2 * mi * depth / HB)


def mismatch(binding, radius, mi, mo, depth):
    x = radius * np.sqrt(2 * mi * (depth - binding) / HB)
    y = radius * np.sqrt(2 * mo * binding / HB)
    return x / np.tan(x) - 1 + mi / mo * (1 + y)


def binding_energy(radius, mi, mo, depth):
    """Ground-state binding; used only for x_c < x0 < pi."""
    x0 = radius * np.sqrt(2 * mi * depth / HB)
    assert critical_x(mi / mo) < x0 < np.pi
    return brentq(mismatch, 0.0, depth * (1 - 1e-10),
                  args=(radius, mi, mo, depth), xtol=1e-16)


# ---------- finite elements from the energy functional ----------
N_IN, N_OUT = 300, 300


def make_mesh(radius, extent):
    inner = np.linspace(0, radius, N_IN + 1)
    outer = radius * np.geomspace(1, extent, N_OUT + 1)
    return np.concatenate([inner, outer[1:]])


def assemble(nodes, inverse_mass, well, power=2, ang=0):
    """Kinetic, well and norm matrices with radial weight r**power."""
    a, b = nodes[:-1, None], nodes[1:, None]
    h = b - a
    points, weights = np.polynomial.legendre.leggauss(4)
    r = a + h * (points + 1) / 2
    w = h * weights / 2
    shape = [(b - r) / h, (r - a) / h]
    slope = [-1 / h, 1 / h]
    size = len(nodes)
    kinetic, well_mat, norm = (np.zeros((size, size)) for _ in range(3))
    idx = np.arange(size - 1)
    half = HB / 2 * inverse_mass(r)
    for p in range(2):
        for q in range(2):
            both = shape[p] * shape[q]
            kin = half * (slope[p] * slope[q] * r**power)
            if ang:
                kin = kin + half * ang * (ang + 1) * both * r**(power - 2)
            kinetic[idx + p, idx + q] += np.sum(w * kin, axis=1)
            well_mat[idx + p, idx + q] += np.sum(
                w * both * well(r) * r**power, axis=1)
            norm[idx + p, idx + q] += np.sum(w * both * r**power, axis=1)
    return kinetic, well_mat, norm


def sharp_profiles(radius, mi, mo):
    return (lambda r: np.where(r < radius, 1 / mi, 1 / mo),
            lambda r: np.where(r < radius, 1.0, 0.0))


def fem_critical_x(beta, ang=0):
    """Least depth with a zero-energy decaying solution, given as x."""
    radius, mi, mo = 1.0, beta, 1.0
    nodes = make_mesh(radius, 50)
    kin, well, _ = assemble(nodes, *sharp_profiles(radius, mi, mo), ang=ang)
    kin[-1, -1] += HB / 2 * (ang + 1) * nodes[-1] / mo   # tail beyond the mesh
    top = len(nodes) - 1
    inverse_depth = eigh(well, kin, eigvals_only=True,
                         subset_by_index=[top, top])[0]
    return radius * np.sqrt(2 * mi / (HB * inverse_depth))


def fem_critical_x_u(beta, surface_term):
    """The same threshold from u = r psi, with or without the surface term."""
    radius, mi, mo = 1.0, beta, 1.0
    nodes = make_mesh(radius, 50)
    kin, well, _ = assemble(nodes, *sharp_profiles(radius, mi, mo), power=0)
    if surface_term:
        kin[N_IN, N_IN] += HB / (2 * radius) * (1 / mo - 1 / mi)
    kin, well = kin[1:, 1:], well[1:, 1:]                # u(0) = 0
    top = len(kin) - 1
    inverse_depth = eigh(well, kin, eigvals_only=True,
                         subset_by_index=[top, top])[0]
    return radius * np.sqrt(2 * mi / (HB * inverse_depth))


def fem_lowest_energy(radius, depth, profiles, extent):
    """Lowest s energy relative to the barrier edge, psi = 0 at the far end."""
    nodes = make_mesh(radius, extent)
    kin, well, norm = assemble(nodes, *profiles)
    ham = (kin - depth * well)[:-1, :-1]
    return eigh(ham, norm[:-1, :-1], eigvals_only=True,
                subset_by_index=[0, 0])[0]


# ---------- tests of the threshold ----------
m_in, m_out, V0, R = 0.04, 0.07, 0.4, 3.0
beta = m_in / m_out
xc = critical_x(beta)
Rc = critical_radius(m_in, m_out, V0)
table = []
for ratio in (0.1, beta, 1.0, 3.0):
    x_formula, x_fem = critical_x(ratio), fem_critical_x(ratio)
    x_p = fem_critical_x(ratio, ang=1)
    assert abs(x_fem / x_formula - 1) < 1e-4
    assert x_p > x_fem
    table.append((ratio, x_formula, x_fem, x_p))

x_with = fem_critical_x_u(beta, True)
x_without = fem_critical_x_u(beta, False)
assert abs(x_with - xc) < 2e-4
assert abs(x_without - np.pi / 2) < 2e-4
assert abs(fem_critical_x_u(3.0, False) - np.pi / 2) < 2e-4

assert abs(critical_x(0.01)**2 - (3 * 0.01 - 0.6 * 0.01**2)) < 1e-6
assert abs(critical_x(1000.0) - np.pi * (1 - 1 / 1000.0)) < 1e-6

# ---------- tests of bound energies on both sides of threshold ----------
eps = binding_energy(R, m_in, m_out, V0)
eps_fem = -fem_lowest_energy(R, V0, sharp_profiles(R, m_in, m_out), 25)
assert abs(eps - eps_fem) < 1e-4
R_low, R_high = 0.9 * Rc, 1.1 * Rc
E_low = fem_lowest_energy(R_low, V0, sharp_profiles(R_low, m_in, m_out), 60)
E_high = fem_lowest_energy(R_high, V0, sharp_profiles(R_high, m_in, m_out), 60)
assert E_low > 0 > E_high
assert abs(-E_high - binding_energy(R_high, m_in, m_out, V0)) < 1e-4

# ---------- near-threshold law and mass exponents ----------
steepness = xc**2 - beta + beta**2
law_slope = steepness / (beta * xc)
delta = 1e-4
R_near = Rc * (1 + delta / xc)
y_near = R_near * np.sqrt(
    2 * m_out * binding_energy(R_near, m_in, m_out, V0) / HB)
assert abs(y_near / delta / law_slope - 1) < 1e-3
R5 = 1.05 * Rc
eps5 = binding_energy(R5, m_in, m_out, V0)
eps5_law = HB * (law_slope * 0.05 * xc)**2 / (2 * m_out * R5**2)

exp_out = -beta / steepness
exp_in = -0.5 - exp_out
s = 1e-4
fd_out = np.log(critical_radius(m_in, m_out * np.exp(s), V0)
                / critical_radius(m_in, m_out * np.exp(-s), V0)) / (2 * s)
fd_in = np.log(critical_radius(m_in * np.exp(s), m_out, V0)
               / critical_radius(m_in * np.exp(-s), m_out, V0)) / (2 * s)
assert abs(fd_out - exp_out) < 1e-6 and abs(fd_in - exp_in) < 1e-6

# ---------- alternative matching: psi'/psi continuous ----------
# The Hermitian ordering m^(-1/2) nabla^2 m^(-1/2) gives this condition.
k0 = np.sqrt(2 * m_in * V0 / HB)
Rc_wrong = np.pi / 2 / k0


def wrong_mismatch(e):
    x = R * np.sqrt(2 * m_in * (V0 - e) / HB)
    return x / np.tan(x) + R * np.sqrt(2 * m_out * e / HB)


eps_wrong = brentq(wrong_mismatch, 0, V0 * (1 - 1e-10))

# ---------- the bound state of the example ----------
k = np.sqrt(2 * m_in * (V0 - eps) / HB)
kappa = np.sqrt(2 * m_out * eps / HB)


def density_in(r):
    return np.sin(k * r)**2


def density_out(r):
    return np.sin(k * R)**2 * np.exp(-2 * kappa * (r - R))


far = R + 20 / kappa
norm_in = quad(density_in, 0, R)[0]
norm_all = norm_in + quad(density_out, R, far)[0]
inside = norm_in / norm_all

# ---------- neglected effects ----------
gap_in, gap_out = 0.8, 1.4
Rc_np = critical_radius(m_in * (1 + V0 / gap_in), m_out, V0)


def nonparabolic_mismatch(e):
    return mismatch(e, R, m_in * (1 + (V0 - e) / gap_in),
                    m_out * (1 - e / gap_out), V0)


eps_np = brentq(nonparabolic_mismatch, 0, V0 * (1 - 1e-10))

width = 0.25
R_mid = brentq(lambda q: q**3 + np.pi**2 * width**2 * q - R**3, 0, R)


def graded_well(r):
    return 1 / (1 + np.exp(np.minimum((r - R_mid) / width, 500.0)))


def graded_inverse_mass(r):
    return 1 / (m_out + (m_in - m_out) * graded_well(r))


content = 3 * quad(lambda r: r**2 * graded_well(r), 0, R + 40 * width,
                   points=[R_mid], limit=200)[0]
assert abs(content / R**3 - 1) < 1e-4
eps_graded = -fem_lowest_energy(R, V0, (graded_inverse_mass, graded_well), 25)

aspect = 2.0
semi_a, semi_c = aspect**(1 / 3), aspect**(-2 / 3)
flat = quad(lambda c: (1 - c * c) / semi_a**2 + c * c / semi_c**2, 0, 1)[0]
assert abs(flat - (2 / semi_a**2 + 1 / semi_c**2) / 3) < 1e-10
eps_flat = binding_energy(R, m_in / flat, m_out / flat, V0)
Rc_flat = critical_radius(m_in / flat, m_out / flat, V0)

layer = 0.5


def layer_mismatch(e):
    q = np.sqrt(2 * m_in * (V0 - e) / HB)
    return q * np.tan(q * layer / 2) / m_in - np.sqrt(2 * m_out * e / HB) / m_out


eps_layer = brentq(layer_mismatch, 0, V0 * (1 - 1e-10))

permittivity = 13.0
attraction = COULOMB / permittivity / norm_all * (
    quad(lambda r: density_in(r) * (3 * R**2 - r**2) / (2 * R**3), 0, R)[0]
    + quad(lambda r: density_out(r) / r, R, far)[0])

temperature = 300.0
kT = const.k * temperature / const.e
R_thermal = brentq(lambda q: binding_energy(q, m_in, m_out, V0) - kT,
                   1.001 * Rc, 4.0)

field_MV_cm = 0.05
force = field_MV_cm * 0.1                             # eV/nm
exit_point = eps / force
wkb = 2 * quad(lambda z: np.sqrt(2 * m_out * max(eps - force * z, 0) / HB),
               0, exit_point)[0]
wkb_formula = 4 / 3 * np.sqrt(2 * m_out / HB) * eps**1.5 / force
assert abs(wkb / wkb_formula - 1) < 1e-5

lattice = 0.6
atoms = 8 * (4 * np.pi / 3 * Rc**3) / lattice**3

# ---------- output ----------
print("THRESHOLD x_c: formula, finite elements; l=1 threshold")
for ratio, x_formula, x_fem, x_p in table:
    print(f"beta={ratio:.4f}: {x_formula:.5f}, {x_fem:.5f}; {x_p:.4f}")
print(f"u form with surface term, x_c = {x_with:.5f}")
print(f"u form without surface term, x_c = {x_without:.5f}")
print("EXAMPLE")
print(f"m_i, m_o = {m_in}, {m_out} electron masses")
print(f"V0 = {V0} eV, R = {R} nm")
print(f"hbar^2/m_e = {HB:.6f} eV nm^2")
print(f"1 - beta = {1 - beta:.5f}")
print(f"threshold wavenumber = {k0:.4f} 1/nm")
print(f"x0 at R = {k0 * R:.4f}")
print(f"critical radius = {Rc:.4f} nm")
print(f"critical depth at R = {V0 * (Rc / R)**2:.4f} eV")
print(f"binding energy = {eps * 1e3:.2f} meV")
print(f"binding, finite elements = {eps_fem * 1e3:.2f} meV")
print(f"x, y of bound state = {k * R:.4f}, {kappa * R:.4f}")
print(f"decay length 1/kappa = {1 / kappa:.3f} nm")
print(f"probability inside = {inside:.4f}")
print(f"alternative matching: critical radius = {Rc_wrong:.4f} nm")
print(f"alternative matching: binding = {eps_wrong * 1e3:.2f} meV")
print(f"box energy at 0.9 R_c = {E_low * 1e3:.3f} meV")
print(f"box energy at 1.1 R_c = {E_high * 1e3:.3f} meV")
print(f"near-threshold slope dy/dx0 = {law_slope:.4f}")
print(f"binding at 1.05 R_c = {eps5 * 1e3:.3f} meV")
print(f"quadratic law at 1.05 R_c = {eps5_law * 1e3:.3f} meV")
print(f"exponent of R_c in m_i = {exp_in:.4f}")
print(f"exponent of R_c in m_o = {exp_out:.4f}")
print("NEGLECTED EFFECTS")
print(f"gaps inside, outside = {gap_in}, {gap_out} eV")
print(f"nonparabolic critical radius = {Rc_np:.4f} nm")
print(f"nonparabolic binding = {eps_np * 1e3:.2f} meV")
print(f"grading parameter = {width} nm, midpoint = {R_mid:.4f} nm")
print(f"graded-interface binding = {eps_graded * 1e3:.2f} meV")
print(f"spheroid aspect = {aspect}, kinetic factor = {flat:.4f}")
print(f"spheroid binding, at least = {eps_flat * 1e3:.2f} meV")
print(f"spheroid critical radius, at most = {Rc_flat:.4f} nm")
print(f"wetting layer {layer} nm: binding = {eps_layer * 1e3:.2f} meV")
print(f"relative permittivity = {permittivity}")
print(f"attraction to a hole = {attraction * 1e3:.2f} meV")
print(f"kT at {temperature:.0f} K = {kT * 1e3:.2f} meV")
print(f"binding / kT = {eps / kT:.3f}")
print(f"radius where binding = kT: {R_thermal:.4f} nm")
print(f"field = {field_MV_cm} MV/cm")
print(f"field drop over diameter = {2 * R * force * 1e3:.1f} meV")
print(f"tunnelling exponent, ignoring field drop inside dot = {wkb:.3f}")
print(f"lattice constant = {lattice} nm")
print(f"atoms in critical sphere = {atoms:.0f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
THRESHOLD x_c: formula, finite elements; l=1 threshold
beta=0.1000: 0.54228, 0.54230; 2.2480
beta=0.5714: 1.23737, 1.23740; 2.8122
beta=1.0000: 1.57080, 1.57083; 3.1417
beta=3.0000: 2.28893, 2.28896; 3.8289
u form with surface term, x_c = 1.23737
u form without surface term, x_c = 1.57080
EXAMPLE
m_i, m_o = 0.04, 0.07 electron masses
V0 = 0.4 eV, R = 3.0 nm
hbar^2/m_e = 0.076200 eV nm^2
1 - beta = 0.42857
threshold wavenumber = 0.6480 1/nm
x0 at R = 1.9441
critical radius = 1.9094 nm
critical depth at R = 0.1620 eV
binding energy = 87.14 meV
binding, finite elements = 87.13 meV
x, y of bound state = 1.7194, 1.2003
decay length 1/kappa = 2.499 nm
probability inside = 0.5711
alternative matching: critical radius = 2.4239 nm
alternative matching: binding = 23.08 meV
box energy at 0.9 R_c = 0.448 meV
box energy at 1.1 R_c = -6.042 meV
near-threshold slope dy/dx0 = 1.8190
binding at 1.05 R_c = 1.685 meV
quadratic law at 1.05 R_c = 1.715 meV
exponent of R_c in m_i = -0.0557
exponent of R_c in m_o = -0.4443
NEGLECTED EFFECTS
gaps inside, outside = 0.8, 1.4 eV
nonparabolic critical radius = 1.8574 nm
nonparabolic binding = 96.82 meV
grading parameter = 0.25 nm, midpoint = 2.9315 nm
graded-interface binding = 76.76 meV
spheroid aspect = 2.0, kinetic factor = 1.2599
spheroid binding, at least = 55.46 meV
spheroid critical radius, at most = 2.1433 nm
wetting layer 0.5 nm: binding = 17.12 meV
relative permittivity = 13.0
attraction to a hole = 38.05 meV
kT at 300 K = 25.85 meV
binding / kT = 3.371
radius where binding = kT: 2.3618 nm
field = 0.05 MV/cm
field drop over diameter = 30.0 meV
tunnelling exponent, ignoring field drop inside dot = 9.297
lattice constant = 0.6 nm
atoms in critical sphere = 1080
ALL CHECKS PASSED
```
